**Langer's overdamped escape rate with an anisotropic mobility matrix**

The program tests k = (λ/2π) √(det H_A/|det H_S|) exp(−ΔU/kT), where λ is the positive eigenvalue of −M H_S, M is the mobility matrix, H_A and H_S are the Hessians at the well and the saddle, and ΔU is the barrier. It asserts that λ is the single positive eigenvalue for 200 random cases, that the error-function committor solves its equation in three dimensions, and that the flux through two different planes agrees with the formula. For a two-coordinate model of O₂ passing a silica ring at 1273 K, it asserts the bounds on λ and both variational forms by angle scans. The output gives λ = 1.66 per ps, against 0.96 and 2.47 per ps from the two bare-curvature estimates and 3.07 per ps from the free-energy estimate. A grid solution of the Smoluchowski equation gives 0.89 of Langer's rate at 1273 K, and the ratio extrapolates to 1.00 as kT → 0, which is asserted to within 1%. With the ring 20 times slower the ratio drops to 0.37, so a high barrier alone does not guarantee accuracy at a given temperature. The program also sizes inertia, quantum corrections, position-dependent mobility and a spread of barriers.

## Check in Python

```python
# RESULT UNDER TEST: Langer's overdamped escape rate with a mobility matrix M,
#   k = growth/(2 pi) * sqrt(det H_well / |det H_saddle|) * exp(-barrier/kT),
# where growth is the single positive eigenvalue of -M H_saddle.
# H_well, H_saddle: Hessians of the potential U at the well and at the saddle.
# Example: x = position of an O2 molecule, y = axial shift of a silica ring,
#   U = E (1 - x^2/a^2)^2 + (K/2) (y - c x)^2.
# Working units: nm, eV, ps; mobility in nm^2/(eV ps); mass in eV ps^2/nm^2.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, null_space
from scipy.sparse import diags
from scipy.sparse.linalg import splu
from scipy.special import erfc

rng = np.random.default_rng(7)
KB = const.k / const.e
HBAR = const.hbar / const.e * 1e12

# ---------- inputs of the example (rough or round model values) ----------
TEMP = 1273.0
E_BAR = 1.2
A_HALF = 0.25
K_RING = 300.0
C_COUP = -0.4
MOB_X, MOB_Y = 0.04, 0.002
MASS_X_U = 2 * 15.999
MASS_Y_U = 6 * (28.085 + 2 * 15.999)
WINDOWS = 4
SPREAD = 0.1
kT = KB * TEMP
M = np.diag([MOB_X, MOB_Y])


def potential(x, y):
    return E_BAR * (1 - (x / A_HALF)**2)**2 + 0.5 * K_RING * (y - C_COUP * x)**2


def model_hessian(profile_curvature):
    return np.array([[profile_curvature + K_RING * C_COUP**2, -K_RING * C_COUP],
                     [-K_RING * C_COUP, K_RING]])


def growth_rate(mobility, hessian):
    return np.max(np.linalg.eigvals(-mobility @ hessian).real)


curv_saddle = -4 * E_BAR / A_HALF**2
curv_well = 8 * E_BAR / A_HALF**2
H_S, H_A = model_hessian(curv_saddle), model_hessian(curv_well)


def numerical_hessian(point, h=1e-4):
    out = np.zeros((2, 2))
    step = h * np.eye(2)
    for i in range(2):
        for j in range(2):
            out[i, j] = sum(s * t * potential(*(point + s * step[i] + t * step[j]))
                            for s in (1, -1) for t in (1, -1)) / (4 * h * h)
    return out


assert np.allclose(numerical_hessian(np.zeros(2)), H_S, atol=0.02)
well_point = np.array([-A_HALF, -C_COUP * A_HALF])
assert np.allclose(numerical_hessian(well_point), H_A, atol=0.02)

# ---------- exactly one growing direction, for random M and H ----------
for trial in range(200):
    dim = 2 + trial % 4
    Q = np.linalg.qr(rng.normal(size=(dim, dim)))[0]
    curv = rng.uniform(0.2, 3.0, dim)
    curv[0] *= -1
    B = rng.normal(size=(dim, dim))
    ev = np.linalg.eigvals(-(B @ B.T + 0.1 * np.eye(dim)) @ (Q * curv) @ Q.T)
    assert np.max(np.abs(ev.imag)) < 1e-6 and np.sum(ev.real > 0) == 1

# ---------- committor and flux in three dimensions, full M, kT = 1 ----------
Q = np.linalg.qr(rng.normal(size=(3, 3)))[0]
H3 = (Q * np.array([-1.5, 1.0, 2.5])) @ Q.T
B = rng.normal(size=(3, 3))
M3 = B @ B.T + 0.3 * np.eye(3)
ev, vec = np.linalg.eig(H3 @ M3)
pick = np.argmin(ev.real)
lam3, u3 = -ev[pick].real, vec[:, pick].real
u3 = u3 / np.linalg.norm(u3)
alpha = lam3 / (u3 @ M3 @ u3)


def committor(r):
    return 0.5 * erfc(-np.sqrt(alpha / 2) * (r @ u3))


mob_val, mob_vec = np.linalg.eigh(M3)
residuals, drifts = [], []
for r in rng.normal(scale=0.7, size=(40, 3)):
    d = -M3 @ H3 @ r
    drift = (committor(r + 1e-4 * d) - committor(r - 1e-4 * d)) / 2e-4
    spread_term = sum(w * (committor(r + 1e-3 * e) - 2 * committor(r)
                           + committor(r - 1e-3 * e)) / 1e-6
                      for w, e in zip(mob_val, mob_vec.T))
    residuals.append(drift + spread_term)
    drifts.append(abs(drift))
assert np.max(np.abs(residuals)) < 1e-4 * np.max(drifts)


def flux_through_plane(normal):
    normal = normal / np.linalg.norm(normal)
    basis = null_space(normal[None, :])
    quad = H3 + alpha * np.outer(u3, u3)      # exponent of exp(-U) times slope of q
    stiff = np.linalg.eigvalsh(basis.T @ quad @ basis)[0]
    g = np.linspace(-8, 8, 401) / np.sqrt(stiff)
    s, t = np.meshgrid(g, g, indexing="ij")
    r = s[..., None] * basis[:, 0] + t[..., None] * basis[:, 1]
    weight = np.exp(-0.5 * np.einsum("...i,ij,...j", r, quad, r))
    slope = np.sqrt(alpha / (2 * np.pi))
    return slope * (normal @ M3 @ u3) * weight.sum() * (g[1] - g[0])**2


flux_formula = lam3 / (2 * np.pi) * (2 * np.pi)**1.5 / np.sqrt(abs(np.linalg.det(H3)))
tilt = null_space(u3[None, :])[:, 0]
flux_ratios = [flux_through_plane(n) / flux_formula for n in (u3, u3 + 0.2 * tilt)]
assert np.allclose(flux_ratios, 1, atol=1e-6)

# ---------- growth rate of the example and its competitors ----------
lam = growth_rate(M, H_S)
start = np.array([1.0, 0.3])
late = [np.linalg.norm(expm(-M @ H_S * t) @ start) for t in (12.0, 13.0)]
assert abs(np.log(late[1] / late[0]) / lam - 1) < 1e-6

mu, modes = np.linalg.eigh(H_S)
e_neg = modes[:, 0]
upper_bare = abs(mu[0]) * (e_neg @ M @ e_neg)
lower_bare = abs(mu[0]) / (e_neg @ np.linalg.inv(M) @ e_neg)
free_energy = MOB_X * abs(curv_saddle)
frozen = MOB_X * abs(H_S[0, 0])
assert H_S[0, 0] < 0 and lower_bare < lam < upper_bare and lam < free_energy
assert abs(growth_rate(np.diag([MOB_X, 1e4]), H_S) / free_energy - 1) < 1e-3
assert abs(growth_rate(np.diag([MOB_X, 1e-8]), H_S) / frozen - 1) < 1e-3

theta = np.linspace(0, np.pi, 200001)
d = np.array([np.cos(theta), np.sin(theta)])


def form(matrix):
    return np.einsum("ik,ij,jk->k", d, matrix, d)


best_direction = np.max(-form(H_S) / form(np.linalg.inv(M)))
inv_form = -form(np.linalg.inv(H_S))
allowed = inv_form > 0
best_plane = np.min(form(M)[allowed] / inv_form[allowed])
assert abs(best_direction / lam - 1) < 1e-5 and abs(best_plane / lam - 1) < 1e-5

ev, vec = np.linalg.eig(-M @ H_S)
v_flow = vec[:, np.argmax(ev.real)].real
u_plane = np.linalg.solve(M, v_flow)
det_factor = np.sqrt(np.linalg.det(H_A) / abs(np.linalg.det(H_S)))


def langer_rate(thermal, growth):
    return growth / (2 * np.pi) * det_factor * np.exp(-E_BAR / thermal)


# ---------- slowest relaxation of the Smoluchowski operator on a grid ----------
def grid_relaxation(thermal, mob_y, n, well_gain):
    x_max = A_HALF * np.sqrt(1 + np.sqrt(18 * thermal / E_BAR))
    y_max = abs(C_COUP) * x_max + 4 * np.sqrt(thermal / K_RING)
    hx, hy = 2 * x_max / n, 2 * y_max / n
    centre = np.arange(n) + 0.5 - n / 2
    x, y = centre * hx, centre * hy
    U = potential(x[:, None], y[None, :])
    gain_mid = 1 + well_gain * ((x[1:] + x[:-1]) / (2 * A_HALF))**2
    gain = 1 + well_gain * (x / A_HALF)**2
    wx = MOB_X * thermal / hx**2 * gain_mid[:, None] * np.ones((1, n))
    wy = mob_y * thermal / hy**2 * gain[:, None] * np.ones((1, n - 1))
    bx = np.exp(-np.diff(U, axis=0) / (2 * thermal))
    by = np.exp(-np.diff(U, axis=1) / (2 * thermal))
    diagonal = np.zeros((n, n))
    diagonal[:-1] += wx * bx
    diagonal[1:] += wx / bx
    diagonal[:, :-1] += wy * by
    diagonal[:, 1:] += wy / by
    off_y = np.zeros((n, n))
    off_y[:, :-1] = -wy
    near, far = off_y.ravel()[:-1], -wx.ravel()
    shift = np.exp(-E_BAR / thermal)
    S = diags([diagonal.ravel() + shift, near, near, far, far],
              [0, 1, -1, n, -n], format="csc")
    lu = splu(S, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
              options=dict(SymmetricMode=True))
    state = (x[:, None] * np.exp(-U / (2 * thermal))).ravel()
    state /= np.linalg.norm(state)
    for _ in range(6):                      # inverse iteration among odd states
        new = lu.solve(state)
        new = 0.5 * (new - new[::-1])
        value = state @ new
        state = new / np.linalg.norm(new)
    return 1 / value - shift


def grid_escape_rate(thermal, mob_y=MOB_Y, well_gain=0.0):
    coarse, fine = (grid_relaxation(thermal, mob_y, n, well_gain) for n in (120, 180))
    limit = (2.25 * fine - coarse) / 1.25   # removes the error of order spacing^2
    assert abs(fine / limit - 1) < 0.03
    return limit / 2                        # two equal wells: relaxation = 2 k


scales = np.array([1.25, 1.0, 0.65])
grid_rates = np.array([grid_escape_rate(s * kT) for s in scales])
ratios = grid_rates / np.array([langer_rate(s * kT, lam) for s in scales])
cold_limit = np.polyfit(scales * kT / E_BAR, ratios, 2)[-1]
assert abs(cold_limit - 1) < 0.01
assert abs(ratios[2] - 1) < abs(ratios[1] - 1) < abs(ratios[0] - 1) < 0.2

gain_effect = grid_escape_rate(kT, well_gain=1.0) / grid_rates[1]
assert 1.0 < gain_effect < 1.15

slow_y = MOB_Y / 20
lam_slow = growth_rate(np.diag([MOB_X, slow_y]), H_S)
rate_slow = grid_escape_rate(kT, mob_y=slow_y)
ratio_slow = rate_slow / langer_rate(kT, lam_slow)
assert abs(np.log(ratio_slow)) < abs(np.log(rate_slow / langer_rate(kT, free_energy)))

# ---------- inertia ----------
to_mass = const.atomic_mass * 1e6 / const.e
mass = np.diag([MASS_X_U, MASS_Y_U]) * to_mass
friction = np.linalg.inv(M)


def inertial_growth(m):
    mi = np.linalg.inv(m)
    flow = np.block([[np.zeros((2, 2)), np.eye(2)], [-mi @ H_S, -mi @ friction]])
    return np.max(np.linalg.eigvals(flow).real)


lam_inertia = inertial_growth(mass)
assert lam_inertia < lam
assert abs(inertial_growth(mass * 1e-3) / lam - 1) < 1e-3
damping = np.diag(friction) / np.diag(mass)

# ---------- quantum correction (above the crossover temperature) ----------
nu = 2 * np.pi * kT / HBAR * np.arange(1, 20001)[:, None, None]


def quantum_factor(fric):
    base = mass * nu**2 + fric * nu
    return np.exp(np.sum(np.log(np.linalg.det(base + H_A) / np.linalg.det(base + H_S))))


def mode_product(hessian):
    w2 = np.linalg.eigvals(np.linalg.inv(mass) @ hessian).astype(complex)
    z = HBAR * np.sqrt(w2) / (2 * kT)
    return np.prod(np.sinh(z) / z).real


q_free, q_damped = quantum_factor(0 * friction), quantum_factor(friction)
assert abs(q_free - mode_product(H_A) / mode_product(H_S)) < 1e-6
assert 1 < q_damped < q_free
crossover = HBAR * lam_inertia / (2 * np.pi * KB)
assert crossover < TEMP

# ---------- barrier spread in a glass, and hopping diffusivity ----------
dev = np.linspace(-10, 10, 4001) * SPREAD
bell = np.exp(-dev**2 / (2 * SPREAD**2))
spread_factor = np.sum(bell * np.exp(-dev / kT)) / np.sum(bell)
assert abs(spread_factor / np.exp(SPREAD**2 / (2 * kT**2)) - 1) < 1e-6

k_ps = langer_rate(kT, lam)
hop = 2 * A_HALF
diffusivity = WINDOWS * k_ps * hop**2 / 6
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) * hop / np.sqrt(3)
assert np.allclose(0.5 * k_ps * tetra.T @ tetra, diffusivity * np.eye(3))

# ---------- output ----------
J = -M @ H_S
print(f"temperature {TEMP:.0f} K, kT = {kT:.5f} eV")
print(f"barrier E = {E_BAR} eV, E/kT = {E_BAR/kT:.3f}")
print(f"a = {A_HALF} nm, K = {K_RING} eV/nm^2, c = {C_COUP}")
print(f"mobilities x, y = {MOB_X}, {MOB_Y} nm^2/(eV ps)")
print(f"local diffusivity kT*M_x = {kT*MOB_X*1e-2:.3e} cm^2/s")
print(f"profile curvature saddle, well = {curv_saddle:.1f}, {curv_well:.1f} eV/nm^2")
print(f"H_saddle xx, xy, yy = {H_S[0,0]:.1f}, {H_S[0,1]:.1f}, {H_S[1,1]:.1f} eV/nm^2")
print(f"H_well xx, xy, yy = {H_A[0,0]:.1f}, {H_A[0,1]:.1f}, {H_A[1,1]:.1f} eV/nm^2")
print(f"det H_saddle, det H_well = {np.linalg.det(H_S):.0f}, {np.linalg.det(H_A):.0f} eV^2/nm^4")
print(f"eigenvalues of H_saddle = {mu[0]:.2f}, {mu[1]:.2f} eV/nm^2")
print(f"-M H_saddle row 1 = {J[0,0]:.4f}, {J[0,1]:.4f} 1/ps")
print(f"-M H_saddle row 2 = {J[1,0]:.4f}, {J[1,1]:.4f} 1/ps")
print(f"its trace = {np.trace(J):.4f} 1/ps, determinant = {np.linalg.det(J):.4f} 1/ps^2")
print(f"its eigenvalues = {max(ev.real):.4f}, {min(ev.real):.4f} 1/ps")
print(f"slope dy/dx of bare negative mode = {e_neg[1]/e_neg[0]:.4f}")
print(f"slope dy/dx of unstable flow v = {v_flow[1]/v_flow[0]:.4f}")
print(f"ratio u_y/u_x of committor normal = {u_plane[1]/u_plane[0]:.4f}")
print(f"Langer growth rate = {lam:.4f} 1/ps")
print(f"bare curvature, upper bound |mu| e.M.e = {upper_bare:.4f} 1/ps")
print(f"bare curvature, lower bound |mu|/(e.M^-1.e) = {lower_bare:.4f} 1/ps")
print(f"free-energy (fast ring) estimate = {free_energy:.4f} 1/ps")
print(f"frozen-ring limit = {frozen:.4f} 1/ps")
print(f"upper bare / Langer = {upper_bare/lam:.3f}, lower bare / Langer = {lower_bare/lam:.3f}")
print(f"free-energy estimate / Langer = {free_energy/lam:.3f}")
print(f"scan: best direction {best_direction:.4f}, best plane {best_plane:.4f} 1/ps")
print(f"sqrt(det H_well/|det H_saddle|) = {det_factor:.4f}")
print(f"prefactor = {lam/(2*np.pi)*det_factor*1e12:.3e} 1/s")
print(f"Boltzmann factor = {np.exp(-E_BAR/kT):.3e}")
print(f"Langer escape rate per window = {k_ps*1e12:.3e} 1/s")
print(f"hop length = {hop:.2f} nm, windows per cage = {WINDOWS}")
print(f"hopping diffusivity = {diffusivity*1e-2:.3e} cm^2/s")
print(f"3D flux / formula, two planes = {flux_ratios[0]:.6f}, {flux_ratios[1]:.6f}")
print(f"grid escape rate at {TEMP:.0f} K = {grid_rates[1]*1e12:.3e} 1/s")
for s, r in zip(scales, ratios):
    print(f"grid/Langer at E/kT = {E_BAR/(s*kT):.2f}: {r:.4f}")
print(f"grid/Langer extrapolated to kT = 0: {cold_limit:.4f}")
print(f"mobility doubled at wells, same at saddle: rate x {gain_effect:.4f}")
print(f"ring 20 times slower: growth = {lam_slow:.4f} 1/ps, grid/Langer = {ratio_slow:.4f}")
print(f"masses x, y = {MASS_X_U:.2f}, {MASS_Y_U:.2f} u")
print(f"friction/mass x, y = {damping[0]:.1f}, {damping[1]:.1f} 1/ps")
print(f"growth rate with inertia = {lam_inertia:.4f} 1/ps, ratio {lam_inertia/lam:.4f}")
print(f"quantum factor without friction = {q_free:.6f}")
print(f"quantum factor with friction = {q_damped:.6f}")
print(f"tunnelling crossover temperature = {crossover:.2f} K")
print(f"barrier spread {SPREAD} eV (std): mean rate x {spread_factor:.3f}")
print(f"barrier error of {SPREAD} eV: rate x or / {np.exp(SPREAD/kT):.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
temperature 1273 K, kT = 0.10970 eV
barrier E = 1.2 eV, E/kT = 10.939
a = 0.25 nm, K = 300.0 eV/nm^2, c = -0.4
mobilities x, y = 0.04, 0.002 nm^2/(eV ps)
local diffusivity kT*M_x = 4.388e-05 cm^2/s
profile curvature saddle, well = -76.8, 153.6 eV/nm^2
H_saddle xx, xy, yy = -28.8, 120.0, 300.0 eV/nm^2
H_well xx, xy, yy = 201.6, 120.0, 300.0 eV/nm^2
det H_saddle, det H_well = -23040, 46080 eV^2/nm^4
eigenvalues of H_saddle = -67.94, 339.14 eV/nm^2
-M H_saddle row 1 = 1.1520, -4.8000 1/ps
-M H_saddle row 2 = -0.2400, -0.6000 1/ps
its trace = 0.5520 1/ps, determinant = -1.8432 1/ps^2
its eigenvalues = 1.6614, -1.1094 1/ps
slope dy/dx of bare negative mode = -0.3261
slope dy/dx of unstable flow v = -0.1061
ratio u_y/u_x of committor normal = -2.1226
Langer growth rate = 1.6614 1/ps
bare curvature, upper bound |mu| e.M.e = 2.4693 1/ps
bare curvature, lower bound |mu|/(e.M^-1.e) = 0.9614 1/ps
free-energy (fast ring) estimate = 3.0720 1/ps
frozen-ring limit = 1.1520 1/ps
upper bare / Langer = 1.486, lower bare / Langer = 0.579
free-energy estimate / Langer = 1.849
scan: best direction 1.6614, best plane 1.6614 1/ps
sqrt(det H_well/|det H_saddle|) = 1.4142
prefactor = 3.739e+11 1/s
Boltzmann factor = 1.775e-05
Langer escape rate per window = 6.638e+06 1/s
hop length = 0.50 nm, windows per cage = 4
hopping diffusivity = 1.106e-08 cm^2/s
3D flux / formula, two planes = 1.000000, 1.000000
grid escape rate at 1273 K = 5.938e+06 1/s
grid/Langer at E/kT = 8.75: 0.8613
grid/Langer at E/kT = 10.94: 0.8946
grid/Langer at E/kT = 16.83: 0.9365
grid/Langer extrapolated to kT = 0: 0.9995
mobility doubled at wells, same at saddle: rate x 1.0526
ring 20 times slower: growth = 1.1989 1/ps, grid/Langer = 0.3697
masses x, y = 32.00, 360.50 u
friction/mass x, y = 75.4, 133.8 1/ps
growth rate with inertia = 1.6291 1/ps, ratio 0.9805
quantum factor without friction = 1.001043
quantum factor with friction = 1.000991
tunnelling crossover temperature = 1.98 K
barrier spread 0.1 eV (std): mean rate x 1.515
barrier error of 0.1 eV: rate x or / 2.488
ALL CHECKS PASSED
```
